# Intersubband polaritons and the TM0 gap of a filled double-metal cavity: a numerical check

```python
# Intersubband polaritons in a double-metal cavity filled with quantum wells.
# Result under test, for the TM0 mode (E along the growth axis z):
#   (w^2 - wt^2)(w^2 - wc^2) = f wP^2 wc^2,   wt^2 = w12^2 + wP^2,
# with no real-k TM0 solution for sqrt(w12^2 + (1-f) wP^2) < w < wt.
# For f = 1 this forbidden gap runs from w12 to wt.
# w12: bare transition; wt: depolarisation-shifted transition;
# wP: intersubband plasma energy; wc = hbar c k / sqrt(eps_b): bare photon;
# f = L_eff / period: filling factor; u(z): running integral of psi1*psi2.
# Energies in meV, lengths in nm, hbar = 1 in time evolution.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, newton

HB2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e21       # hbar^2/m0, meV nm^2
Q = sc.e / sc.epsilon_0 * 1e12                   # e^2/eps0, meV nm
HC = sc.hbar * sc.c / sc.e * 1e12                # hbar c, meV nm
KB = sc.k / sc.e * 1e3                           # meV/K

# rough typical parameters of a GaAs/AlGaAs stack between gold plates
mass, eps_b, eps_static = 0.067, 10.9, 12.9
well, barrier, depth = 10.0, 8.0, 270.0
density = 2.0e12 * 1e-14                         # nm^-2 per well
periods, linewidth, band_gap = 45, 8.0, 1500.0
period = well + barrier
cavity = periods * period
gold_plasma, gold_damping = 9000.0, 70.0
phonon_LO, phonon_TO = 36.3, 33.3

# ---------- subbands of one well in a wide box ----------
h = 0.05
npts = 1200
z = (np.arange(npts) - (npts - 1) / 2) * h
potential = np.where(np.abs(z) < well / 2, 0.0, depth)

def subbands(m_rel, count):
    t = HB2_M0 / (2 * m_rel * h**2)
    e, v = eigh_tridiagonal(2 * t + potential, -t * np.ones(npts - 1),
                            select='i', select_range=(0, count - 1))
    return e, v / np.sqrt(h)

def running(y):
    return cumulative_trapezoid(y, dx=h, initial=0)

levels, states = subbands(mass, 40)
E1, E2 = levels[:2]
p1, p2 = states[:, 0], states[:, 1]
w12 = E2 - E1

def matching(E, parity):
    k = np.sqrt(2 * mass * E / HB2_M0)
    kap = np.sqrt(2 * mass * (depth - E) / HB2_M0)
    s, c = np.sin(k * well / 2), np.cos(k * well / 2)
    return k * s - kap * c if parity == 0 else k * c + kap * s

for parity, E in enumerate((E1, E2)):
    exact_level = brentq(matching, E - 3, E + 3, args=(parity,))
    assert abs(exact_level - E) < 0.1

# ---------- derived parameters ----------
u = running(p1 * p2)
z12 = np.sum(p1 * z * p2) * h
f12 = 2 * mass * w12 * z12**2 / HB2_M0
L_eff = z12**2 / (np.sum(u**2) * h)
fill = L_eff / period
wP = np.sqrt(Q * density * f12 * HB2_M0 / (mass * eps_b * L_eff))
wt = np.sqrt(w12**2 + wP**2)
wL = np.sqrt(w12**2 + (1 - fill) * wP**2)
gap = wt - wL
assert 0 < fill < 1

# ---------- test: depolarisation shift from Schroedinger-Poisson motion ----
def motion(t, c):
    amp = c[0] * p1 + c[1] * p2
    dn = density * (np.abs(amp)**2 - p1**2)
    V = running(-Q / eps_b * running(dn))
    v11, v12, v22 = [np.sum(a * V * b) * h
                     for a, b in ((p1, p1), (p1, p2), (p2, p2))]
    return -1j * np.array([v11 * c[0] + v12 * c[1],
                           v12 * c[0] + (w12 + v22) * c[1]])

def dipole(t, c):
    return (np.conj(c[0]) * c[1]).real

start = np.array([np.sqrt(1 - 1e-6), 1e-3], dtype=complex)
run = solve_ivp(motion, (0, 10 * 2 * np.pi / w12), start, method='DOP853',
                rtol=1e-9, atol=1e-12, events=dipole)
cross = run.t_events[0]
wt_motion = np.pi * (len(cross) - 1) / (cross[-1] - cross[0])
assert abs(wt_motion / wt - 1) < 1e-3
assert wt / w12 - 1 > 0.02                       # the shift is resolved

# ---------- test: coupled Maxwell-matter eigenfrequencies ----------
def branches(wc, f):
    s = wt**2 + wc**2
    r = np.sqrt((wt**2 - wc**2)**2 + 4 * f * wP**2 * wc**2)
    upper = np.sqrt((s + r) / 2)
    lower = wc * np.sqrt(w12**2 + (1 - f) * wP**2) / upper
    return lower, upper

def coupled_modes(wc, profile, step):
    K = wc * np.sqrt(eps_b)
    U1, U2 = np.sum(profile) * step, np.sum(profile**2) * step
    # variables: magnetic field, displacement, coherence, its rate
    M = np.zeros((4, 4), dtype=complex)
    M[0, 1] = 1j * K / eps_b
    M[0, 2] = -1j * K * Q * density * U1 / period / eps_b
    M[1, 0] = 1j * K
    M[2, 3] = 1
    M[3, 1] = 2 * w12 * U1 / eps_b
    M[3, 2] = -w12**2 - 2 * w12 * Q * density * U2 / eps_b
    return np.sort(np.linalg.eigvals(1j * M).real)[2:]

cells = 360
flat = np.full(cells, np.sqrt(np.sum(u**2) * h / period))
photons = np.geomspace(0.01, 100, 241) * w12
for profile, step, f, edge in ((u, h, fill, wL),
                               (flat, period / cells, 1.0, w12)):
    found = np.array([coupled_modes(x, profile, step) for x in photons])
    formula = np.array([branches(x, f) for x in photons])
    assert np.max(np.abs(found / formula - 1)) < 1e-5
    assert found[:, 0].max() < edge * (1 + 1e-6)
    assert found[:, 1].min() > wt * (1 - 1e-6)
    assert abs(found[-1, 0] / edge - 1) < 1e-3
    assert abs(found[0, 1] / wt - 1) < 1e-3

# ---------- test: explicit layer stack between perfect plates ----------
def eps_zz(w, damping=0.0):
    x = w**2 + 1j * damping * w
    value = eps_b * (x - wt**2) / (x - wL**2)
    return value if damping else value.real

wpar2 = Q * density * HB2_M0 / (mass * eps_b * L_eff)   # in-plane plasma

def plate_field(k2, w):
    def layer(exx, ezz, d):
        kap = np.sqrt(complex(exx * (k2 / ezz - (w / HC)**2)))
        return np.array([[np.cosh(kap * d), exx * np.sinh(kap * d) / kap],
                         [kap * np.sinh(kap * d) / exx, np.cosh(kap * d)]])
    slab = layer(eps_b * (1 - wpar2 / w**2),
                 eps_b * (w**2 - wt**2) / (w**2 - w12**2), L_eff)
    side = layer(eps_b, eps_b, (period - L_eff) / 2)
    return np.linalg.matrix_power(side @ slab @ side, periods)[1, 0].real

w_mid = (wL + wt) / 2
for w in (0.9 * w12, (w12 + wL) / 2, w_mid, 1.1 * wt):
    k2 = eps_zz(w) * (w / HC)**2
    root = brentq(plate_field, 0.7 * k2, 1.3 * k2, args=(w,), xtol=1e-16)
    assert abs(root / k2 - 1) < 0.01
assert eps_zz(w_mid) < 0

# inside the gap the first real-k mode is TM1, not TM0
eps_xx = eps_b * (1 - fill * wpar2 / w_mid**2)
k2_TM1 = eps_zz(w_mid) * ((w_mid / HC)**2 - (np.pi / cavity)**2 / eps_xx)
assert k2_TM1 > 0
scan = np.linspace(0, 1.5 * k2_TM1, 301)
signs = np.sign([plate_field(x, w_mid) for x in scan])
first = np.nonzero(signs[1:] != signs[:-1])[0][0]
root = brentq(plate_field, scan[first], scan[first + 1], args=(w_mid,),
              xtol=1e-16)
assert abs(root / k2_TM1 - 1) < 0.02

# ---------- test: touching infinite wells do not give f = 1 ----------
def u_inf(x):
    return quad(lambda y: 2 * np.sin(np.pi * y) * np.sin(2 * np.pi * y),
                0, x)[0]
f_inf = quad(u_inf, 0, 1)[0]**2 / quad(lambda x: u_inf(x)**2, 0, 1)[0]
assert abs(f_inf - 256 / (45 * np.pi**2)) < 1e-6

# ---------- sizes of neglected effects ----------
trans = levels[1:] - E1
U = np.array([running(p1 * states[:, j]) for j in range(1, 40)])
rpa = np.diag(trans**2) + 2 * Q * density / eps_b * np.sqrt(
    np.outer(trans, trans)) * (U @ U.T) * h
wt_many = np.sqrt(np.linalg.eigvalsh(rpa)[0])

n1 = density * p1**2
donors = np.where(np.abs(z) < well / 2, density / well, 0.0)
hartree = running(Q / eps_static * running(donors - n1))
d_hartree = np.sum((p2**2 - p1**2) * hartree) * h
coul = Q / (4 * np.pi * eps_static)
vx = -coul * (3 * n1 / np.pi)**(1 / 3)
d_exchange = np.sum((p2**2 - p1**2) * vx) * h
kernel = -coul / 3 * (3 / np.pi)**(1 / 3) * n1**(-2 / 3)
x_term = 2 * w12 * density * np.sum(p1**2 * p2**2 * kernel) * h
d_kernel = np.sqrt(wt**2 + x_term) - wt

def nonparabolic(j):
    E = levels[j]
    for _ in range(12):
        E = subbands(mass * (1 + E / band_gap), 2)[0][j]
    return E
N1, N2 = nonparabolic(0), nonparabolic(1)
fermi = density * np.pi * HB2_M0 / mass
assert fermi < w12                               # one filled subband
spread = fermi * (1 / (1 + 2 * N1 / band_gap) - 1 / (1 + 2 * N2 / band_gap))

def upper_share(T):
    dos = mass * KB * T / (np.pi * HB2_M0)
    def pop(mu, E):
        return dos * np.logaddexp(0, (mu - E) / (KB * T))
    mu = brentq(lambda m: pop(m, 0) + pop(m, w12) - density, -500, 500)
    return pop(mu, w12) / density

zc = (np.arange(cells) - (cells - 1) / 2) * h
t = HB2_M0 / (2 * mass * h**2)
def bloch(sign):
    H = np.diag(2 * t + np.where(np.abs(zc) < well / 2, 0.0, depth))
    H += -t * (np.eye(cells, k=1) + np.eye(cells, k=-1))
    H[0, -1] = H[-1, 0] = -t * sign
    return np.linalg.eigvalsh(H)[:2]
minibands = np.abs(bloch(1) - bloch(-1))
shift = int(round(period / h))
neighbour = 2 * np.sum(u[shift:] * u[:-shift]) / np.sum(u**2)
eps_phonon = eps_b * (wt**2 - phonon_LO**2) / (wt**2 - phonon_TO**2)

k0 = np.sqrt(eps_b) * w12 / HC
eps_gold = 1 - gold_plasma**2 / (w12 * (w12 + 1j * gold_damping))
def gold_mode(x):
    k = x * k0
    kd = np.sqrt(k**2 - k0**2 + 0j)
    km = np.sqrt(k**2 - eps_gold * (w12 / HC)**2 + 0j)
    return (kd * np.tanh(kd * cavity / 2) + eps_b * km / eps_gold) / k0
x_gold = newton(gold_mode, 1.02 + 0.002j, tol=1e-10, maxiter=100)
assert abs(gold_mode(x_gold)) < 1e-7 and 1 < x_gold.real < 1.2
photon_width = 2 * w12 * x_gold.imag / x_gold.real

w_near = wL - 1.0
wc_near = w_near * np.sqrt((wt**2 - w_near**2) / (wL**2 - w_near**2))
k_near = wc_near * np.sqrt(eps_b) / HC
doppler = HB2_M0 / mass * k_near * np.sqrt(2 * np.pi * density)
decay = HC / (w_mid * np.sqrt(-eps_zz(w_mid)))
k_loss = np.sqrt(eps_zz(w_mid, linewidth)) * w_mid / HC
low, high = branches(wt, fill)
low1, high1 = branches(wt, 1.0)
THz = sc.e / sc.h * 1e-15

print(f"Well, barrier, period: {well:.1f}, {barrier:.1f}, {period:.1f} nm")
print(f"Barrier height: {depth:.0f} meV; mass: {mass} m0")
print(f"Background eps_b: {eps_b}; static eps: {eps_static}")
print(f"Sheet density per well: {density*1e14:.2e} cm^-2")
print(f"Periods: {periods}; cavity height: {cavity:.0f} nm")
print(f"Subband energies E1, E2: {E1:.2f}, {E2:.2f} meV")
print(f"Bare transition w12: {w12:.2f} meV = {w12*THz:.2f} THz")
print(f"Dipole length |z12|: {abs(z12):.3f} nm")
print(f"Oscillator strength f12: {f12:.4f}")
print(f"Effective thickness L_eff: {L_eff:.3f} nm")
print(f"Filling factor f: {fill:.4f}")
print(f"Filling, touching infinite wells: {f_inf:.4f}")
print(f"Plasma energy wP: {wP:.2f} meV")
print(f"Shifted transition wt: {wt:.2f} meV = {wt*THz:.2f} THz")
print(f"wt from Schroedinger-Poisson motion: {wt_motion:.2f} meV")
print(f"Real stack, lower gap edge wL: {wL:.2f} meV = {wL*THz:.2f} THz")
print(f"Real stack, gap: {gap:.2f} meV = {gap*THz:.2f} THz")
print(f"Ideal f=1, gap w12 to wt: {wt-w12:.2f} meV = {(wt-w12)*THz:.2f} THz")
print(f"Real stack, polaritons at wc=wt: {low:.2f}, {high:.2f} meV")
print(f"Ideal f=1, polaritons at wc=wt: {low1:.2f}, {high1:.2f} meV")
print(f"Mid-gap energy: {w_mid:.2f} meV; eps_zz there: {eps_zz(w_mid):.2f}")
print(f"Mid-gap eps_xx: {eps_xx:.2f}")
print(f"Mid-gap TM0 field decay length, no loss: {decay:.0f} nm")
print(f"Mid-gap TM1 wavevector: {np.sqrt(k2_TM1)*1e3:.3f} per um")
print(f"TM1 wavevector from layer stack: {np.sqrt(root)*1e3:.3f} per um")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"wt with 39 upper subbands: {wt_many:.2f} meV")
print(f"Static Hartree change of w12: {d_hartree:.2f} meV")
print(f"Static local-exchange change of w12: {d_exchange:.2f} meV")
print(f"Dynamic local-exchange change of wt: {d_kernel:.2f} meV")
print(f"Band gap for nonparabolicity: {band_gap:.0f} meV")
print(f"Nonparabolic w12: {N2-N1:.2f} meV")
print(f"Fermi energy: {fermi:.2f} meV; transition spread: {spread:.2f} meV")
print(f"Share in subband 2 at 77 K: {upper_share(77):.2e}")
print(f"Share in subband 2 at 300 K: {upper_share(300):.4f}")
print(f"Miniband widths 1, 2: {minibands[0]:.3f}, {minibands[1]:.3f} meV")
print(f"Neighbour-well change of wP^2: {100*neighbour:.2f} %")
print(f"Phonon input LO, TO: {phonon_LO}, {phonon_TO} meV")
print(f"Background eps at wt with phonons: {eps_phonon:.2f}")
print(f"Gold plasma, damping: {gold_plasma:.0f}, {gold_damping:.0f} meV")
print(f"Gold: rise of photon k at w12: {100*(x_gold.real-1):.2f} %")
print(f"Gold: photon linewidth at w12: {photon_width:.2f} meV")
print(f"Transition linewidth (FWHM input): {linewidth:.1f} meV")
print(f"Gap/linewidth, real and f=1: {gap/linewidth:.2f}, "
      f"{(wt-w12)/linewidth:.2f}")
print(f"Mid-gap k with loss, Re and Im: {k_loss.real*1e3:.2f}, "
      f"{k_loss.imag*1e3:.2f} per um")
print(f"k at 1 meV below wL: {k_near*1e3:.2f} per um")
print(f"k times period there: {k_near*period:.3f}")
print(f"Doppler half-spread there: {doppler:.2f} meV")
print("PASS")
```

Output:

```
Well, barrier, period: 10.0, 8.0, 18.0 nm
Barrier height: 270 meV; mass: 0.067 m0
Background eps_b: 10.9; static eps: 12.9
Sheet density per well: 2.00e+12 cm^-2
Periods: 45; cavity height: 810 nm
Subband energies E1, E2: 33.38, 128.76 meV
Bare transition w12: 95.37 meV = 23.06 THz
Dipole length |z12|: 2.420 nm
Oscillator strength f12: 0.9820
Effective thickness L_eff: 7.988 nm
Filling factor f: 0.4438
Filling, touching infinite wells: 0.5764
Plasma energy wP: 68.13 meV
Shifted transition wt: 117.21 meV = 28.34 THz
wt from Schroedinger-Poisson motion: 117.21 meV
Real stack, lower gap edge wL: 108.07 meV = 26.13 THz
Real stack, gap: 9.14 meV = 2.21 THz
Ideal f=1, gap w12 to wt: 21.84 meV = 5.28 THz
Real stack, polaritons at wc=wt: 91.75, 138.05 meV
Ideal f=1, polaritons at wc=wt: 75.84, 147.39 meV
Mid-gap energy: 112.64 meV; eps_zz there: -11.35
Mid-gap eps_xx: 9.10
Mid-gap TM0 field decay length, no loss: 520 nm
Mid-gap TM1 wavevector: 3.882 per um
TM1 wavevector from layer stack: 3.881 per um
NEGLECTED EFFECTS (rough sizes)
wt with 39 upper subbands: 117.15 meV
Static Hartree change of w12: -2.62 meV
Static local-exchange change of w12: 2.52 meV
Dynamic local-exchange change of wt: -3.19 meV
Band gap for nonparabolicity: 1500 meV
Nonparabolic w12: 88.89 meV
Fermi energy: 71.46 meV; transition spread: 6.98 meV
Share in subband 2 at 77 K: 2.43e-03
Share in subband 2 at 300 K: 0.0904
Miniband widths 1, 2: 0.318, 2.866 meV
Neighbour-well change of wP^2: 0.00 %
Phonon input LO, TO: 36.3, 33.3 meV
Background eps at wt with phonons: 10.72
Gold plasma, damping: 9000, 70 meV
Gold: rise of photon k at w12: 2.85 %
Gold: photon linewidth at w12: 1.72 meV
Transition linewidth (FWHM input): 8.0 meV
Gap/linewidth, real and f=1: 1.14, 2.73
Mid-gap k with loss, Re and Im: 1.26, 1.43 per um
k at 1 meV below wL: 5.83 per um
k times period there: 0.105
Doppler half-spread there: 2.35 meV
PASS
```
